**Valence-band maxima and natural offsets in the sp3 tight-binding model**

The program tests $E_v=(e_c+e_a)/2-\sqrt{((e_c-e_a)/2)^2+V_{xx}^2}$ with $V_{xx}=2.16\,\hbar^2/(md^2)$, where $e_c$ and $e_a$ are the cation and anion p levels and $d$ is the bond length. It computes the atomic levels with a radial Hartree-Fock-Slater solver and asserts agreement with a Gaussian-basis calculation for Zn, both without the Latter tail, and stability of the Ga p level on a finer grid. For Ge, GaAs, AlAs and InAs it asserts that the formula matches the fourth eigenvalue of the full 8×8 Hamiltonian at $k=0$, and that no point of a finite $k$ mesh has a higher fourth-band energy. It also asserts that the cation weight of the edge state equals the derived expression and, for the three compounds, the numerical slope of the edge with the cation level. The output gives Ge over GaAs as +0.44 eV and InAs over GaAs as +0.35 eV. GaAs over AlAs comes out as −0.015 eV, against a rough measured value of 0.5 eV that enters as an input. Reaching that value would need an Al p level lower by 1.65 eV or an AlAs coupling larger by 21 percent.

## Numerical verification

```python
# Result under test: the sp3 valence-band maximum of a tetrahedral crystal is
#   E_v = (e_c + e_a)/2 - sqrt(((e_c - e_a)/2)**2 + V_xx**2),
#   V_xx = (4/3)*(V_pp_sigma + 2*V_pp_pi) = 2.16/d**2 in atomic units.
# e_c, e_a: cation and anion atomic p levels; d: bond length.
# Natural offset of A over B: E_v(A) - E_v(B), free-atom levels as reference.
# Atomic levels: nonrelativistic Hartree-Fock-Slater atoms with Latter tail.
# Spin-orbit coupling, strain, cation d states and dipoles are left out.
import itertools
import numpy as np
from scipy import constants
from scipy.linalg import eigh
from scipy.special import roots_jacobi, eval_legendre
from pyscf import gto, dft

HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
BOHR_ANG = constants.physical_constants["Bohr radius"][0] * 1e10
KINETIC = HARTREE_EV * BOHR_ANG**2  # hbar^2/m in eV angstrom^2


def solve_atom(charge, shells, latter=True, order=120):
    """Neutral spherical atom; shells[l] lists electrons in successive shells.
    Returns the orbital energies in eV as a list of arrays, one for each l."""
    x, _ = roots_jacobi(order - 1, 1, 1)
    legendre = eval_legendre(order, x)
    length, r_max = 2.0, 40.0
    beta = 2 * length / r_max
    r = length * (1 + x) / (1 - x + beta)
    slope = length * (2 + beta) / (1 - x + beta)**2
    # coefficient = radial function u(r) times this signed scale
    scale = np.sqrt(2 * slope / (order * (order + 1))) / legendre
    gap = x[:, None] - x[None, :]
    np.fill_diagonal(gap, 1.0)
    kinetic = 1 / gap**2
    np.fill_diagonal(kinetic, order * (order + 1) / (6 * (1 - x**2)))
    kinetic = kinetic / np.outer(slope, slope)
    potential = -(1 + (charge - 1) / (1 + charge**(1 / 3) * r)**2) / r
    electrons = sum(sum(s) for s in shells)
    assert electrons == charge
    for _ in range(400):
        levels, density = [], np.zeros_like(r)
        for l, occupation in enumerate(shells):
            h = kinetic + np.diag(potential + l * (l + 1) / (2 * r**2))
            e, c = eigh(h, subset_by_index=[0, len(occupation) - 1])
            levels.append(e * HARTREE_EV)
            density += (c**2 @ np.array(occupation, float)) / scale**2
        u0 = np.linalg.solve(kinetic, density / (2 * r) * scale) / scale
        hartree = u0 / r + electrons / r_max
        number_density = density / (4 * np.pi * r**2)
        exchange = -1.5 * (3 * number_density / np.pi)**(1 / 3)
        new = -charge / r + hartree + exchange
        if latter:
            new = np.minimum(new, -1 / r)
        change = np.max(np.abs(r * (new - potential)))
        if change < 1e-6:
            return levels
        potential = potential + 0.4 * (new - potential)
    raise AssertionError("atomic self-consistency not reached")


# Independent check of the radial solver: Zn in a Gaussian basis, no tail
zn_shells = [[2] * 4, [6, 6], [10]]
zn_radial = solve_atom(30, zn_shells, latter=False)
basis = gto.expand_etbs([(0, 22, 0.03, 2.2), (1, 14, 0.06, 2.2),
                         (2, 11, 0.10, 2.2)])
mol = gto.M(atom="Zn 0 0 0", basis={"Zn": basis}, verbose=0)
mf = dft.RKS(mol)
mf.xc = "1.5*LDA,"
mf.conv_tol = 1e-8
mf.kernel()
assert mf.converged
gaussian_top = np.sort(mf.mo_energy[mf.mo_occ > 0])[-6:] * HARTREE_EV
radial_all = np.sort(np.concatenate(
    [np.repeat(e, 2 * l + 1) for l, e in enumerate(zn_radial)]))
solver_error = np.max(np.abs(gaussian_top - radial_all[-6:]))
assert solver_error < 0.05  # finite Gaussian basis and integration grid

atoms = {
    "Al": (13, [[2] * 3, [6, 1]]),
    "Ga": (31, [[2] * 4, [6, 6, 1], [10]]),
    "Ge": (32, [[2] * 4, [6, 6, 2], [10]]),
    "As": (33, [[2] * 4, [6, 6, 3], [10]]),
    "In": (49, [[2] * 5, [6, 6, 6, 1], [10, 10]]),
}
s_level, p_level = {}, {}
for name, (charge, shells) in atoms.items():
    result = solve_atom(charge, shells)
    s_level[name], p_level[name] = result[0][-1], result[1][-1]
fine = solve_atom(*atoms["Ga"], order=170)
grid_error = abs(fine[1][-1] - p_level["Ga"])
assert grid_error < 0.01  # the Latter tail has a kink

ETA_SS, ETA_SP, ETA_SIGMA, ETA_PI = -1.40, 1.84, 3.24, -0.81
ETA_XX = 4 / 3 * (ETA_SIGMA + 2 * ETA_PI)
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])


def hamiltonian(theta, sc, pc, sa, pa, d):
    """Full sp3 matrix; theta = k*a/4 with a the cubic lattice constant."""
    unit = KINETIC / d**2
    hop = np.zeros((4, 4), complex)
    for bond in BONDS:
        n = bond / np.sqrt(3)
        m = np.zeros((4, 4))
        m[0, 0] = ETA_SS
        m[0, 1:] = ETA_SP * n
        m[1:, 0] = -ETA_SP * n
        m[1:, 1:] = (ETA_SIGMA - ETA_PI) * np.outer(n, n) + ETA_PI * np.eye(3)
        hop += unit * m * np.exp(1j * np.dot(theta, bond))
    h = np.diag([sc, pc, pc, pc, sa, pa, pa, pa]).astype(complex)
    h[:4, 4:] = hop
    h[4:, :4] = hop.conj().T
    return h


def edge_formula(pc, pa, d, factor=1.0):
    v = factor * ETA_XX * KINETIC / d**2
    return (pc + pa) / 2 - np.hypot((pc - pa) / 2, v)


crystals = {"Ge": ("Ge", "Ge", 2.45), "GaAs": ("Ga", "As", 2.45),
            "AlAs": ("Al", "As", 2.45), "InAs": ("In", "As", 2.62)}
coarse = np.linspace(-np.pi / 2, np.pi / 2, 13)
near = np.linspace(-0.1, 0.1, 5)
mesh = list(itertools.product(coarse, repeat=3))
mesh += list(itertools.product(near, repeat=3))
edge, weight, coupling, radius = {}, {}, {}, {}
for name, (c, a, d) in crystals.items():
    args = (s_level[c], p_level[c], s_level[a], p_level[a], d)
    e, vectors = np.linalg.eigh(hamiltonian(np.zeros(3), *args))
    edge[name] = e[3]
    assert np.ptp(e[1:4]) < 1e-9 and e[4] > e[3] + 0.1
    assert abs(e[3] - edge_formula(p_level[c], p_level[a], d)) < 1e-9
    stack = np.array([hamiltonian(np.array(t), *args) for t in mesh])
    assert np.linalg.eigvalsh(stack)[:, 3].max() < e[3] + 1e-8
    weight[name] = np.sum(np.abs(vectors[:4, 3])**2)
    coupling[name] = ETA_XX * KINETIC / d**2
    half = (p_level[c] - p_level[a]) / 2
    radius[name] = np.hypot(half, coupling[name])
    assert abs(weight[name] - (1 - half / radius[name]) / 2) < 1e-8
    if c != a:  # slope of the diagonalized edge with the cation p level
        step = 1e-3
        up, down = [np.linalg.eigvalsh(hamiltonian(
            np.zeros(3), args[0], args[1] + q, *args[2:]))[3]
            for q in (step, -step)]
        assert abs((up - down) / (2 * step) - weight[name]) < 1e-6

pairs = [("Ge", "GaAs"), ("InAs", "GaAs"), ("GaAs", "AlAs"),
         ("Ge", "AlAs"), ("InAs", "AlAs"), ("Ge", "InAs")]
offset = {(a, b): edge[a] - edge[b] for a, b in pairs}

# Origin of the two sizeable offsets
ge_mean = p_level["Ge"] - (p_level["Ga"] + p_level["As"]) / 2
ge_polarity = radius["GaAs"] - coupling["GaAs"]
assert abs(ge_mean + ge_polarity - offset["Ge", "GaAs"]) < 1e-8
assert ge_polarity > abs(ge_mean)
in_short = np.linalg.eigvalsh(hamiltonian(
    np.zeros(3), s_level["In"], p_level["In"], s_level["As"],
    p_level["As"], crystals["GaAs"][2]))[3]
in_level_part = in_short - edge["GaAs"]
in_length_part = edge["InAs"] - in_short
assert in_length_part > abs(in_level_part)

# Failure for GaAs/AlAs
ROUGH_MEASURED = 0.5  # eV, rough size, GaAs higher
bound = abs(p_level["Ga"] - p_level["Al"]) / 2
assert min(p_level["Ga"], p_level["Al"]) > p_level["As"]
assert abs(offset["GaAs", "AlAs"]) <= bound + 1e-9
assert abs(offset["GaAs", "AlAs"]) < 0.2 * ROUGH_MEASURED
target = edge["GaAs"] - ROUGH_MEASURED
needed_p = target + coupling["AlAs"]**2 / (p_level["As"] - target)
needed_v = np.sqrt((p_level["Al"] - target) * (p_level["As"] - target))
d_al = crystals["AlAs"][2]
needed_d = d_al * np.sqrt(coupling["AlAs"] / needed_v)
for p_try, d_try in ((needed_p, d_al), (p_level["Al"], needed_d)):
    e = np.linalg.eigvalsh(hamiltonian(np.zeros(3), s_level["Al"], p_try,
                                       s_level["As"], p_level["As"], d_try))
    assert np.min(np.abs(e - target)) < 1e-8

scaled = {}
for factor in (0.8, 1.2):
    ev = {n: edge_formula(p_level[c], p_level[a], d, factor)
          for n, (c, a, d) in crystals.items()}
    scaled[factor] = [ev[a] - ev[b] for a, b in pairs[:3]]
    assert scaled[factor][0] > 0.1
    assert abs(scaled[factor][2]) < 0.2 * ROUGH_MEASURED
length_shift = (edge_formula(p_level["Al"], p_level["As"], d_al + 0.01)
                - edge["AlAs"])

print(f"hbar^2/m = {KINETIC:.4f} eV angstrom^2")
print(f"coefficient of V_xx = {ETA_XX:.3f} (dimensionless)")
print(f"Zn check, largest level difference = {solver_error:.4f} eV")
print(f"Ga p level, change on finer grid = {grid_error:.5f} eV")
for name in atoms:
    print(f"{name} atom: s level {s_level[name]:.3f} eV, "
          f"p level {p_level[name]:.3f} eV")
for name, (c, a, d) in crystals.items():
    print(f"{name}: bond length {d:.2f} angstrom, V_xx {coupling[name]:.3f} eV")
    print(f"  mean p {(p_level[c] + p_level[a]) / 2:.3f} eV, half-difference "
          f"{(p_level[c] - p_level[a]) / 2:.3f} eV")
    print(f"  square root {radius[name]:.3f} eV, E_v {edge[name]:.3f} eV, "
          f"cation weight {weight[name]:.3f}")
for a, b in pairs:
    print(f"offset {a} over {b} = {offset[a, b]:+.3f} eV")
print(f"GaAs over AlAs in atomic units = "
      f"{offset['GaAs', 'AlAs'] / HARTREE_EV:+.6f} hartree")
print(f"Ge over GaAs: mean-level part {ge_mean:+.3f} eV, "
      f"polarity part {ge_polarity:+.3f} eV")
print(f"InAs over GaAs: cation-level part {in_level_part:+.3f} eV, "
      f"bond-length part {in_length_part:+.3f} eV")
for factor, values in scaled.items():
    print(f"V_xx times {factor:.1f}: Ge/GaAs {values[0]:+.3f}, "
          f"InAs/GaAs {values[1]:+.3f}, GaAs/AlAs {values[2]:+.3f} eV")
print(f"AlAs edge shift for bond longer by 0.01 angstrom = "
      f"{length_shift:+.3f} eV")
print(f"upper bound on GaAs/AlAs offset size = {bound:.3f} eV")
print(f"rough measured GaAs/AlAs offset (input) = {ROUGH_MEASURED:.1f} eV")
print(f"Al p level needed for it = {needed_p:.3f} eV, "
      f"shift {needed_p - p_level['Al']:+.3f} eV")
print(f"or AlAs V_xx needed = {needed_v:.3f} eV, "
      f"change {100 * (needed_v / coupling['AlAs'] - 1):+.1f} percent")
print(f"or AlAs bond length needed = {needed_d:.3f} angstrom")
print("no test failed")
```

Output:

```
hbar^2/m = 7.6200 eV angstrom^2
coefficient of V_xx = 2.160 (dimensionless)
Zn check, largest level difference = 0.0005 eV
Ga p level, change on finer grid = 0.00021 eV
Al atom: s level -10.134 eV, p level -4.876 eV
Ga atom: s level -11.412 eV, p level -4.932 eV
Ge atom: s level -14.400 eV, p level -6.383 eV
As atom: s level -17.370 eV, p level -7.939 eV
In atom: s level -10.156 eV, p level -4.708 eV
Ge: bond length 2.45 angstrom, V_xx 2.742 eV
  mean p -6.383 eV, half-difference 0.000 eV
  square root 2.742 eV, E_v -9.125 eV, cation weight 0.500
GaAs: bond length 2.45 angstrom, V_xx 2.742 eV
  mean p -6.436 eV, half-difference 1.504 eV
  square root 3.127 eV, E_v -9.563 eV, cation weight 0.260
AlAs: bond length 2.45 angstrom, V_xx 2.742 eV
  mean p -6.408 eV, half-difference 1.532 eV
  square root 3.141 eV, E_v -9.548 eV, cation weight 0.256
InAs: bond length 2.62 angstrom, V_xx 2.398 eV
  mean p -6.324 eV, half-difference 1.616 eV
  square root 2.891 eV, E_v -9.215 eV, cation weight 0.221
offset Ge over GaAs = +0.438 eV
offset InAs over GaAs = +0.348 eV
offset GaAs over AlAs = -0.015 eV
offset Ge over AlAs = +0.424 eV
offset InAs over AlAs = +0.333 eV
offset Ge over InAs = +0.090 eV
GaAs over AlAs in atomic units = -0.000535 hartree
Ge over GaAs: mean-level part +0.053 eV, polarity part +0.385 eV
InAs over GaAs: cation-level part +0.057 eV, bond-length part +0.291 eV
V_xx times 0.8: Ge/GaAs +0.519, InAs/GaAs +0.264, GaAs/AlAs -0.012 eV
V_xx times 1.2: Ge/GaAs +0.380, InAs/GaAs +0.430, GaAs/AlAs -0.016 eV
AlAs edge shift for bond longer by 0.01 angstrom = +0.019 eV
upper bound on GaAs/AlAs offset size = 0.028 eV
rough measured GaAs/AlAs offset (input) = 0.5 eV
Al p level needed for it = -6.523 eV, shift -1.647 eV
or AlAs V_xx needed = 3.319 eV, change +21.0 percent
or AlAs bond length needed = 2.227 angstrom
no test failed
```
